# Committee-Based Active Learning of a Potential for a Model Oxide Glass

## One spring, one weight

Take an atom on a spring with displacement $x$ and fit its force by $f=-kx$, with $k$ the single unknown. The labels are forces $f_m$ at displacements $x_m$, each trusted to a tolerance $\sigma$. Before any label, $k$ has a Gaussian prior of mean zero and standard deviation $\tau$. The posterior precision of $k$ is the sum of the prior and data precisions, so the uncertainty of the predicted force at $x$ is

$$
s(x)=\frac{|x|}{\sqrt{1/\tau^2+\sum_m x_m^2/\sigma^2}} .
$$

The measured forces $f_m$ do not appear. We can therefore decide where to measure next, and even choose several points in turn, before measuring any of them. Since $s\propto|x|$, the rule "label the most uncertain candidate" picks the largest displacement, which also reduces $s$ most.

Now let the true force be $-kx-gx^3$, and place $n$ labels at $x=\pm a$. For many labels the prior is negligible and the fitted stiffness is $k+ga^2$. The error, fitted minus true, is

$$
-(k+ga^2)x+kx+gx^3=g\,x\,(x^2-a^2).
$$

It does not depend on $n$, whereas $s(x)\to\sigma|x|/(a\sqrt n)$ tends to zero. The spread measures missing data within the model. It does not see an error in the model's form, and for that an independent test is needed. The full scheme has both properties.

## Reference and learned potential

The reference that supplies labels is here a classical model of an oxide M$_2$O$_3$, not an electronic-structure calculation. The learning scheme needs nothing from a reference except energies and forces. Periodic cells of edge 0.81 nm hold 16 M and 24 O atoms at fixed volume. With cutoff $r_c=0.40$ nm,

$$
E_{\rm ref}=\sum_{i<j}\Big[A_{ij}e^{-r_{ij}/\rho_{ij}}+\kappa q_iq_j\frac{\operatorname{erfc}(\alpha r_{ij})}{r_{ij}}\Big]_{\rm sh}
-P\sum_{i\in{\rm O}}\Big(\sqrt{1+V_i^2/V_0^2}-1\Big).
$$

The subscript "sh" means that value and slope at $r_c$ are subtracted, so energy and force vanish there. The charges are $q_{\rm M}=1.8$ and $q_{\rm O}=-1.2$, $\kappa=e^2/4\pi\varepsilon_0$ in eV nm, and $\alpha=2.5$ nm$^{-1}$. The repulsion has $A=4000$ eV, $\rho=0.025$ nm for M–O, 2000 eV and 0.030 nm for O–O, and none for M–M. The last term is a saturating polarization energy of the oxide ion, with $P=1.5$ eV, $V_0=0.6$ and

$$
\mathbf V_i=\sum_j \frac{q_j}{q_{\rm M}}\Big(\frac{0.2\ {\rm nm}}{r_{ij}}\Big)^2\Big(1-\frac{r_{ij}^2}{r_c^2}\Big)^2\mathbf u_{ij},
$$

where $\mathbf u_{ij}$ is the unit vector from $i$ to $j$.

The learned potential is $E=E_{\rm core}+\sum_p w_pB_p$, linear in the weights $w_p$. The core is a fixed repulsion $e^{-(r-d)/0.02\,{\rm nm}}$ eV, shifted in the same way, with $d=0.25$, 0.18 and 0.22 nm for M–M, M–O and O–O. It adds repulsion at distances that no label has sampled, but the fitted terms can weaken it, so very short distances must still be watched for during a run. The descriptors $B_p$ are of three kinds:

- Pair sums $\sum b_k(r_{ij})$ for each of the three pair types, with ten functions $b_k=(1-r/r_c)^2T_k(x)$. Here $T_k$ is a Chebyshev polynomial and $x$ maps the range from $d-0.04$ nm to $r_c$ linearly onto $[-1,1]$.
- Products $\mathbf V_{ic}\cdot\mathbf V_{id}$ of $\mathbf V_{ic}=\sum_jh_c(r_{ij})\mathbf u_{ij}$, summed over the centres of one species. The $h_c$ have the same form as the $b_k$, with the range starting at 0.14 nm. Three of them for each neighbour species make six channels $c$, hence 21 products for each centre species.
- The numbers of M and O atoms, whose weights are elemental energies.

The total is $3\times10+2\times21+2=74$ weights. Multiplying out a product gives $\sum_{jk}h_ch_d\cos\theta_{jik}$, so bond angles enter at pair cost. The model is quadratic in the vectors, whereas the reference expands as $-PV^2/2V_0^2+PV^4/8V_0^4-\dots$. This series converges only for $V<V_0$, and some oxide ions, mostly in the melt, exceed that. Everything beyond the quadratic term lies outside the span, so this fit has a misfit that data cannot remove.

## Forces

Move atoms by $\delta\mathbf r_i$ and write $\boldsymbol\delta=\delta\mathbf r_j-\delta\mathbf r_i$. The distance changes by $\mathbf u\cdot\boldsymbol\delta$, and the unit vector by the transverse part of $\boldsymbol\delta$ divided by $r$. Hence

$$
\delta\mathbf V_{ic}=\sum_j\Big[h_c'\,\mathbf u\mathbf u^{T}+\frac{h_c}{r}(1-\mathbf u\mathbf u^{T})\Big]\boldsymbol\delta .
$$

Let $\phi$ be the total pair function and $\mathbf p_{ic}=\partial E/\partial\mathbf V_{ic}$. For a quadratic form $\sum_{cd}S_{cd}\mathbf V_{ic}\cdot\mathbf V_{id}$ with symmetric $S$, $\mathbf p_{ic}=2\sum_dS_{cd}\mathbf V_{id}$. Collecting terms, $\delta E=\sum_{ij}\mathbf g_{ij}\cdot(\delta\mathbf r_j-\delta\mathbf r_i)$ with

$$
\mathbf g_{ij}=\tfrac12\phi'\mathbf u+\sum_c\Big[\Big(h_c'-\frac{h_c}{r}\Big)(\mathbf p_{ic}\cdot\mathbf u)\,\mathbf u+\frac{h_c}{r}\mathbf p_{ic}\Big].
$$

The factor $\tfrac12$ is there because the sum visits each pair twice. Atom $k$ enters once as neighbour and once as centre, and the force is minus the gradient:

$$
\mathbf F_k=\sum_j\mathbf g_{kj}-\sum_i\mathbf g_{ik}.
$$

Summed over $k$ the two terms cancel, so total momentum is conserved by the forces. Central differences of the energy, for three coordinates under each potential, agree with these forces to 0.016 eV/nm.

## The committee and its covariance

Divide each energy row by its tolerance (0.2 eV per cell) and each force row by its own (1 eV/nm). Call the stacked descriptor rows $\Phi$ and the labels, with the core subtracted, $y$. The fit minimizes $|\Phi w-y|^2+|w|^2/\tau^2$ with $\tau=20$ eV. Setting the gradient to zero gives

$$
A\bar w=\Phi^Ty,\qquad A=\tau^{-2}I+\Phi^T\Phi .
$$

For member $k$, perturb the labels by unit normal noise $\varepsilon_k$ and move the prior mean to $\tau\eta_k$, with $\eta_k$ also unit normal. It minimizes $|\Phi w-y-\varepsilon_k|^2+|w-\tau\eta_k|^2/\tau^2$, so

$$
Aw_k=\Phi^T(y+\varepsilon_k)+\eta_k/\tau .
$$

Subtracting the unperturbed equation leaves the deviation $d_k=w_k-\bar w$:

$$
A\,d_k=\eta_k/\tau+\Phi^T\varepsilon_k .
$$

The two noises are independent, so the right side has covariance $\tau^{-2}I+\Phi^T\Phi=A$. Therefore

$$
\operatorname{cov}(d_k)=A^{-1}AA^{-1}=A^{-1}.
$$

As for the spring, the labels have dropped out, provided that tolerances, prior and descriptors are held fixed. As a test, 2000 explicit least-squares fits to perturbed labels gave a force variance 1.04 times the formula's.

What does one label do to its own uncertainty? For a whitened row $\varphi$ let $v=\varphi^TA^{-1}\varphi$. Adding the row changes $A$ to $A+\varphi\varphi^T$, whose inverse is $A^{-1}-A^{-1}\varphi\varphi^TA^{-1}/(1+v)$. Hence

$$
v'=v-\frac{v^2}{1+v}=\frac{v}{1+v}<1 .
$$

However large the spread was, after labelling it lies below the tolerance for that row. If $v\ll1$, the label changes almost nothing.

The score of a cell is its largest atomic force spread,

$$
s=\max_i\Big[\frac1K\sum_{k=1}^K|\Phi_id_k|^2\Big]^{1/2},
$$

with $\Phi_i$ the three force rows of atom $i$, returned to eV/nm. The maximum is used because a single odd site would be diluted in an average over the cell. The divisor is $K$, not $K-1$, because the deviations have known mean zero. With $K=16$, the rms of one component has a relative sampling error of about $1/\sqrt{2K}=0.18$, which is enough for ranking.

## The algorithm

```
label 4 random packings (relaxed on the core alone)
A = I/tau^2 + Phi^T Phi ;  b_k = eta_k/tau + Phi^T eps_k
repeat for 5 rounds:
    w = solve(A, Phi^T y) ;  d_k = solve(A, b_k)
    run 4 melt-quench trajectories on the potential w
    every 40 steps: store the cells, compute scores s
        stop the trajectories if any s > 8 eV/nm
    repeat up to 5 times:                # no labels needed
        take the stored cell with largest s
        A += phi^T phi ;  b_k += phi^T eps_k
        d_k = solve(A, b_k)
    compute reference labels of the chosen cells
label 4 cells with one O atom removed ; final fit
```

A cell with any distance below 0.15 nm also stops the trajectories and is not stored. After a stop, the round continues with the selection from the cells stored so far. Each round starts from new random packings and lasts at most 240 Langevin steps of 2 fs, from 3500 K to 300 K. The inner loop matters: after the first choice, near-copies of the chosen cell lose score, so the batch is less likely to fill with duplicates. They lose most of it when the score is far above the tolerance, and only part of it when the score is already of order 1 eV/nm, as $v'=v/(1+v)$ suggests.

**Cost.** A cell contributes $3N+1=121$ rows. With $W=74$ weights, updating $A$ takes $121W^2\approx7\times10^5$ multiply-adds, and a factorization about $W^3/3\approx1.4\times10^5$. The committee adds $3NWK\approx1.4\times10^5$ per scored cell. All pairs are visited here, which costs $O(N^2)$ per step; neighbour lists make it $O(N)$ in large cells. With an electronic-structure reference these costs are small beside the labels, and the number of labels sets the budget.

**Numerical stability.** The condition number of $A$ is the square of that of $\Phi$ stacked on $I/\tau$. The prior keeps $A$ positive definite even when $\Phi$ alone is singular, but with many more descriptors a QR factorization of $\Phi$ stacked on $I/\tau$ is safer.

## What the loop did

The glass error below is the rms force-component error on six independent reference glasses. It was recorded but not used for any choice.

| Labels | Steps run | Top spread (eV/nm) | Glass error (eV/nm) |
|---|---|---|---|
| 4 | – | – | 0.83 |
| 8 | 40 | 589 | 0.51 |
| 13 | 80 | 101 | 0.51 |
| 18 | 240 | 1.8 | 0.50 |
| 23 | 240 | 0.84 | 0.49 |
| 27 | 40 | 28 | 0.51 |

The first two rounds were stopped by very large spreads, and the next two ran to the end. The fifth was stopped at its first check. Two complete rounds were therefore not evidence of convergence: a new random start still reached a poorly known geometry. A production run should require many consecutive complete rounds from new starts. This one ended without that assurance.

The glass error hardly changes after eight labels, and the final fit, with 31 labels, has 0.52 eV/nm. The later labels were chosen for their spread along melt-quench trajectories, not for their effect on the glass. A plausible reason for the slight rise is that hot and defective cells pull a model of limited form away from the glass; this was not tested separately.

Does the committee choose better than chance? From a pool of 22 stored cells, five were added to one starting label, either by score or at random. The worst remaining spread in the pool was 1.0 eV/nm for the committee and 710 eV/nm on average over 12 random draws, which can miss the few extreme cells. The force error on the independent cells was 0.76 eV/nm against $1.06$ with a standard deviation of 0.51 between draws. The gain in worst-case spread is large in this trial, but a gain in average error is not established by this one committee trial.

## Energies, forces and the limit of the spread

The test quenches start from their own packings and follow the reference forces: 0.4 ps at 3500 K, a ramp of 1.6 ps, and 0.4 ps at 300 K. The cooling rate is $3200\ {\rm K}/1.6\ {\rm ps}=2\times10^{15}$ K/s.

In the glass the force error is 0.52 eV/nm against an rms force of 5.4 eV/nm, or 10%. In the melt it is 0.90 against 20.4 eV/nm, or 4%. The energy errors are 4.6 and 3.2 meV/atom. For 40 atoms the first is 0.18 eV per cell, close to the declared tolerance.

At the start, with four labels, atomic error and atomic spread had a rank correlation of 0.89. This sample mixes melt, ramp and glass, so part of the correlation may be the contrast between hot and cold cells. The glass spread was then 1.23 eV/nm, larger than the error of 0.83. At the end it was 0.089 eV/nm and the error was 5.9 times larger.

To find the cause, the reference labels were replaced by labels generated from the learned potential itself plus noise of the declared tolerance, with the training cells unchanged. The ratio of error to spread became 0.99. The algebra is thus sound. Since the reference labels carry no noise, the factor 5.9 comes from the form of the model, as with the cubic term of the spring. Spread should be used for ranking cells; error bars need calibration on independent labels.

## Coordination statistics

Six further quenches were run on the learned potential, with the same schedule and separate starts. Atoms within one cell share a history, so standard errors are taken over the six quenches. Counting O within 0.28 nm, the mean coordination of M is $6.12\pm0.03$ on the reference and $6.05\pm0.03$ on the learned potential. The difference is 0.07 with standard error $\sqrt{0.031^2+0.030^2}=0.043$, or 1.7 standard errors, which is not resolved.

The six-fold share is 0.54 on the reference and 0.64 on the learned potential; the seven-fold share is 0.27 and 0.20. These hint at a narrower learned distribution, but no errors were computed for them. The cutoff matters more than the potential: moving it from 0.26 to 0.30 nm raises the reference coordination from 5.6 to 6.5. The first shell has no clean edge, so a coordination number must be quoted with its cutoff.

Sites with four or fewer neighbours make up $0.007\pm0.004$ of M atoms on the reference, and none were seen on the learned potential. A zero count has no meaningful standard error from its own scatter, and this sample is too small to test such rare sites.

Relaxed on the reference, the two sets of glasses have energies of $-3.71\pm0.02$ and $-3.73\pm0.02$ eV/atom, again without a resolved difference.

## Vacancies and the composition gap

All cells of the main loop have 16 M and 24 O atoms. If the elemental energies change by $(c_{\rm M},c_{\rm O})=t\,(24,-16)/\sqrt{832}$, every predicted energy changes by $16c_{\rm M}+24c_{\rm O}=0$, and forces do not change at all. The data say nothing about $t$, which keeps its prior deviation $\tau$. Removing one O changes the energy by $-c_{\rm O}=16t/\sqrt{832}$, so the removal energy is uncertain by at least

$$
\frac{16}{\sqrt{832}}\times20\ {\rm eV}=11\ {\rm eV}.
$$

The committee reported 18 eV. The excess over 11 eV is sampling error, and an unusually large one: the 16 prior draws $\eta_k$, projected on this single direction, already give 18.4 eV. A small committee is enough to reveal the gap, but a quoted uncertainty should come from $A^{-1}$ itself. After labelling four oxygen-deficient cells, made from the 3500 K cells of the stopped fifth round, the spread fell to 0.12 eV.

The actual mean error of the removal energy, at fixed reference geometries, was $-0.03$ eV before these labels and $+0.10$ eV after. It was small beforehand because this reference has no elemental energies, so the prior mean of zero happened to suit it. A reference with large atomic energies would not give that protection. The new labels removed the uncertainty; here they did not reduce the mean error.

For the defect test, three O atoms were removed in turn from each of three independent glasses, and each cell was relaxed on both potentials. The reference removal energies have mean 1.01 eV and standard deviation 0.78 eV between sites. The learned values correlate with them at 0.90, but are higher by 0.36 eV on average, with a scatter of 0.42 eV. Of the mean shift, 0.10 eV is present at fixed geometry. The other 0.26 eV comes from a single event. On the learned potential one of the three parent glasses rearranged and dropped by 0.82 eV, while the other two dropped by 0.02 eV and the vacancy cells by at most 0.10 eV. This raises the three removal energies of that parent by about 0.8 eV, an offset that alone has a standard deviation near 0.39 eV over the nine sites, almost the whole scatter. The relaxed vacancy structures differ by 0.007 nm rms per atom, a value set by one cell at 0.020 nm; the others differ by 0.002–0.004 nm. In a glass, a removal energy is meaningful only when parent and vacancy cell stay in matching minima, and this must be checked cell by cell. Whether the reference has the same lower structure was not tested, and three parents are too few to judge the potential for defect concentrations.

## The model beside amorphous In$_2$O$_3$

The density of 6.95 g/cm$^3$ is imposed by the fixed cell, not predicted. It was set in the rough range of amorphous In$_2$O$_3$, about 7 g/cm$^3$. The model's mean M–O distance of 0.228 nm and coordination of 6.1 are somewhat above the rough values for that material, 0.21–0.22 nm and between 5 and 6. Several assumptions limit the comparison:

- **Long-range Coulomb force.** An Ewald sum with the same charges changes the forces in the relaxed glasses by 4.6 eV/nm rms, nearly nine times the fit error and comparable with the thermal forces. No other neglected force was sized, and the effect of this one on coordination was not computed.
- **Pressure.** The relaxed cells are under a mean pressure of 9.2 GPa, far above the stress of a typical film. The volume should be relaxed before structural values are compared with a film.
- **Cooling.** Sputtered films are not melt-quenched, and laboratory cooling is slower by many orders of magnitude. A ramp four times faster gave coordination $6.01\pm0.05$ and energy $-3.72\pm0.02$ eV/atom, neither clearly different. This does not justify extrapolation to slow cooling.
- **Quantum nuclei.** At 300 K the harmonic quantum energy, computed for one relaxed glass, exceeds the classical value by 19 meV/atom, four times the energy error.
- **Electrons.** In an oxide semiconductor a vacancy may donate carriers and change its charge state. The removal energies here contain no such physics and are not formation energies.

## Failure modes for implementers

- **Small spread, wrong answer.** Once the model's form sets the error, more labels of the same kind do little. Terms that the model lacks, or a fit weighted towards the structures that matter, may reduce it; neither was tried here. The in-span test checks only the algebra: its ratio is near 1 whether the model's form is wrong or the label noise is larger than declared.
- **Tolerances set too small.** The committee then claims a precision that the model's form cannot deliver. Where the labels outweigh the prior, scaling all tolerances by one factor scales the spreads alike, which leaves their ranking unchanged but alters the meaning of the stop limit. Spreads held mainly by the prior change less.
- **A gap shared by all candidates.** Selection cannot request a composition, density or defect that the trajectories never visit. Such cells must be put in by hand, as the vacancies were.
- **Extreme cells in the fit.** A cell from a failing trajectory has large forces and can dominate least squares. Reject impossible distances, and give very hot cells a looser tolerance if the glass is the target.

The complete numerical output follows.

## Values computed for the example and the checks

```
cell: 16 M + 24 O, edge 0.81 nm, density 6.95 g/cm3
cutoff 0.4 nm; weights 74; committee members 16
tolerances: force 1.0 eV/nm, cell energy 0.2 eV; prior 20.0 eV
cooling rate 2.00e+15 K/s, 6 quenches each
largest finite-difference force error 0.0164 eV/nm
committee variance, perturbed fits / formula: 1.040
start: 4 random packings; spread limit 8.0 eV/nm
labels  4, MD steps   0, top spread nan, glass force error 0.825 eV/nm
labels  8, MD steps  40, top spread 588.96, glass force error 0.514 eV/nm
labels 13, MD steps  80, top spread 101.17, glass force error 0.510 eV/nm
labels 18, MD steps 240, top spread 1.81, glass force error 0.500 eV/nm
labels 23, MD steps 240, top spread 0.84, glass force error 0.494 eV/nm
labels 27, MD steps  40, top spread 28.36, glass force error 0.508 eV/nm
total labels with 4 oxygen-deficient cells: 31
glass: force error 0.522, rms force 5.44 eV/nm
melt: force error 0.901, rms force 20.38 eV/nm
energy error: glass 4.60, melt 3.20 meV/atom
rank correlation of atomic error and spread at start: 0.891
glass force spread: start 1.233, end 0.089 eV/nm
error/spread: reference labels 5.86, in-span labels 0.99
selection trial: pool 22 cells, 1 + 5 labels, 12 random draws
worst spread: committee 1.00, random mean 710.23 eV/nm
test force error: committee 0.761, random 1.057 (s.d. 0.510) eV/nm
M coordination within 0.28 nm, reference: 6.122 +- 0.031
M coordination within 0.28 nm, learned: 6.049 +- 0.030
reference coordination at 0.26 and 0.30 nm: 5.566, 6.490
share of 5-, 6-, 7-fold M, reference: 0.167, 0.538, 0.274
share of 5-, 6-, 7-fold M, learned: 0.156, 0.639, 0.205
share of M with 4 or fewer O, reference: 0.007 +- 0.004
share of M with 4 or fewer O, learned: 0.000 +- 0.000
mean M-O bond: reference 0.2282, learned 0.2273 nm
relaxed glass energy, reference quench: -3.7084 +- 0.0183 eV/atom
relaxed glass energy, learned quench: -3.7314 +- 0.0201 eV/atom
O removal energy, 9 sites, reference: mean 1.013, s.d. 0.781 eV
learned minus reference: mean 0.359, s.d. 0.422 eV; correlation 0.896
rms atomic shift between relaxed vacancies: 0.0070 nm
residual rms force after relaxation: 0.021, 0.017 eV/nm
removal spread before/after deficient labels: 18.372, 0.119 eV
removal offset before/after deficient labels: -0.032, 0.098 eV
neglected long-range Coulomb force: 4.58 eV/nm rms
4x faster quench: energy -3.7221 +- 0.0169 eV/atom
4x faster quench: M coordination 6.014 +- 0.053
nuclear quantum energy at 300 K: 18.51 meV/atom
highest vibrational quantum: 89.2 meV
static pressure of relaxed glass: 9.19 GPa
```
